# Speckle oscillations from steps moving over a statically scattering crystal: test program

```python
"""Speckle correlations from static scattering plus uniformly moving steps.

Result under test, for Gaussian static and moving fields:
 C(tau) = <I(t)I(t+tau)>/<I>^2 - 1
        = beta*[(1-x)^2 + x^2 g^2 + 2x(1-x) g cos(q.v tau)]
x: moving share of mean intensity; g: memory of the moving field;
beta: optical contrast; v: step velocity; q: in-plane wave vector measured
from the nearest in-plane reciprocal-lattice vector.
A beam of amplitude exp(-x^2/(4 sigma^2)) gives g=exp(-(v tau)^2/(8 sigma^2)).
For one speckle with a fixed reference the term (1-x)^2 is absent.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson

rng = np.random.default_rng(271828)


def contrast(first, second):
    return np.mean(first * second) / (np.mean(first) * np.mean(second)) - 1


def law(share, memory, phase):
    return ((1 - share)**2 + share**2 * memory**2
            + 2 * share * (1 - share) * memory * np.cos(phase))


# --- Explicit atoms against the sum over step edges (row spacing = 1) ---
sigma_rows, phi, absorption = 300.0, 2.2, 0.1
columns = np.arange(-3000, 3001)
edges = -3000 + np.cumsum(rng.integers(5, 16, 800))
edges = edges[edges <= 3000]
heights = -np.searchsorted(edges, columns, side="right")
column_field = np.zeros(columns.size, complex)
for depth in range(300):
    column_field += np.exp(-1j * phi * (heights - depth) - absorption * depth)
beam = np.exp(-columns**2 / (4 * sigma_rows**2))
edge_beam = np.exp(-edges**2 / (4 * sigma_rows**2))
edge_jump = np.exp(1j * phi * np.arange(1, edges.size + 1)) * (1 - np.exp(-1j * phi))
atom_sum, edge_sum = [], []
for q in np.linspace(0.18, 0.26, 9):
    full_q = q + 2 * np.pi
    atom_sum.append(np.sum(beam * column_field * np.exp(-1j * full_q * columns)))
    edge_sum.append(np.sum(edge_beam * edge_jump * np.exp(-1j * q * edges))
                    / (1 - np.exp(-1j * q)) / (1 - np.exp(1j * phi - absorption)))
atom_sum, edge_sum = np.array(atom_sum), np.array(edge_sum)
edge_error = np.linalg.norm(atom_sum - edge_sum) / np.linalg.norm(atom_sum)
# The edge sum drops the beam gradient, of relative order 1/(2 q sigma).
assert edge_error < 0.04

# --- Wavy steps whose pattern moves obliquely: phase must be q.v t ---
xx = (np.arange(2000) + 0.5)[:, None] / 1000
yy = np.arange(64)[None, :] / 64
q_vector, velocity = np.array([np.pi, 2 * np.pi]), np.array([0.7, 0.4])


def wavy_field(time):
    wave = 0.3 * np.sin(2 * np.pi * (yy - velocity[1] * time))
    layer = np.floor(xx - velocity[0] * time - wave)
    return np.mean((1 - 2 * np.mod(layer, 2))
                   * np.exp(-1j * (q_vector[0] * xx + q_vector[1] * yy)))


oblique_error = max(abs(wavy_field(t) / wavy_field(0)
                        - np.exp(-1j * (q_vector @ velocity) * t))
                    for t in (0.31, 0.77, 1.43))
assert oblique_error < 0.01


# --- Row-by-row advance: frequency lines of a partly filled row ---
def row_line(qb, k):
    return (np.sin(qb / 2) / (qb / 2 + np.pi * k))**2


for k in (-1, 0, 1):
    def integrand(s, k=k):
        return (1 - s + s * np.exp(-0.8j)) * np.exp(1j * (0.8 + 2 * np.pi * k) * s)
    real = quad(lambda s: integrand(s).real, 0, 1)[0]
    imag = quad(lambda s: integrand(s).imag, 0, 1)[0]
    assert abs(real + 1j * imag - row_line(0.8, k)) < 1e-9

# --- One speckle: long time series of a moving disordered train ---
size = 2**21
marks = np.zeros(size, dtype=np.int64)
positions = np.cumsum(rng.integers(5, 16, size // 9))
marks[positions[positions < size]] = 1
surface_ft = np.conj(np.fft.fft(1.0 - 2.0 * (np.cumsum(marks) % 2)))
x_grid = np.fft.fftfreq(size, 1 / size)
window = np.exp(-x_grid**2 / (4 * sigma_rows**2))
lags = np.array([3, 5, 10, 15, 20, 40, 200, 600])
lag_memory = np.exp(-lags**2 / (8 * sigma_rows**2))
gap_values = np.arange(5, 16)
differences, intensity_ratios = [], []
for q in np.linspace(0.26, 0.36, 8):
    moving = np.fft.ifft(np.fft.fft(window * np.exp(-1j * q * x_grid)) * surface_ft)
    mean_moving = np.mean(np.abs(moving)**2)
    z = -np.mean(np.exp(-1j * q * gap_values))
    spectrum = ((1 + z) / (1 - z)).real
    expected = (4 / abs(1 - np.exp(-1j * q))**2 / gap_values.mean()
                * spectrum * np.sqrt(2 * np.pi) * sigma_rows)
    intensity_ratios.append(mean_moving / expected)
    intensity = np.abs(np.sqrt(mean_moving) + moving)**2
    measured = np.array([contrast(intensity[:-lag], intensity[lag:]) for lag in lags])
    predicted = law(0.5, lag_memory, q * lags) - 0.25
    differences.append(measured - predicted)
differences = np.array(differences)
series_error = np.max(np.abs(differences.mean(axis=0)))
mean_ratio = np.mean(intensity_ratios)
# Finite record and finite number of illuminated steps set these tolerances.
assert series_error < 0.05 and np.max(np.abs(differences)) < 0.15
assert abs(mean_ratio - 1) < 0.04

# --- Many speckles: moving trains plus pinned scatterers (terrace = 1) ---
q_mc, sigma_mc, samples = 2.8, 20.0, 20000
shifts = np.array([0, 0.5, 1, 2, 40 * q_mc / np.pi]) * np.pi / q_mc
moving_mc = np.empty((samples, shifts.size), complex)
static_mc = np.empty(samples, complex)
signs = 1 - 2 * (np.arange(290) % 2)
for start in range(0, samples, 2000):
    block = slice(start, start + 2000)
    steps = -150 + np.cumsum(rng.gamma(4, 0.25, (2000, 290)), axis=1)
    for j, shift in enumerate(shifts):
        now = steps + shift
        moving_mc[block, j] = (np.exp(-now**2 / (4 * sigma_mc**2) - 1j * q_mc * now)) @ signs
    pins = rng.uniform(-100, 100, (2000, 200))
    static_mc[block] = np.exp(-pins**2 / (4 * sigma_mc**2) - 1j * q_mc * pins).sum(axis=1)
static_mc *= np.sqrt(1.5 * np.mean(np.abs(moving_mc[:, 0])**2)
                     / np.mean(np.abs(static_mc)**2))
share_mc = 0.4
memory_mc = np.exp(-shifts**2 / (8 * sigma_mc**2))
both = np.abs(static_mc[:, None] + moving_mc)**2
alone = np.abs(moving_mc)**2
mixed_sim = np.array([contrast(both[:, 0], both[:, j]) for j in range(shifts.size)])
alone_sim = np.array([contrast(alone[:, 0], alone[:, j]) for j in range(shifts.size)])
mixed_law = law(share_mc, memory_mc, q_mc * shifts)
two_modes = both[0::2] + both[1::2]
modes_sim = np.array([contrast(two_modes[:, 0], two_modes[:, j]) for j in range(shifts.size)])
# Sampling noise is near 0.015; finite step number adds a few hundredths.
assert np.max(np.abs(mixed_sim - mixed_law)) < 0.08
assert np.max(np.abs(alone_sim - memory_mc**2)) < 0.12
assert np.max(np.abs(modes_sim - mixed_law / 2)) < 0.06

# --- Damping by unequal speeds of surface patches ---
patch = np.exp(2j * np.pi * rng.random((20000, 60))) / np.sqrt(60)
speed = 1 + 0.2 * rng.standard_normal((20000, 60))
reference = (rng.standard_normal(20000) + 1j * rng.standard_normal(20000)) / np.sqrt(2)
before = np.abs(reference + patch.sum(axis=1))**2
spread_error = 0.0
for phase in (1.0, 3.0, 6.0, 9.0):
    after = np.abs(reference + (patch * np.exp(-1j * phase * speed)).sum(axis=1))**2
    target = law(0.5, np.exp(-0.5 * (0.2 * phase)**2), phase)
    spread_error = max(spread_error, abs(contrast(before, after) - target))
assert spread_error < 0.07

# --- Random attachment and detachment: phase average of one step ---
net, exchange_test, q_jump = 200, 3, 0.05
counts = rng.poisson(net * (1 + exchange_test), 200000) - rng.poisson(net * exchange_test, 200000)
random_sim = abs(np.mean(np.exp(-1j * q_jump * counts)))
assert abs(random_sim - np.exp(-0.5 * q_jump**2 * net * (1 + 2 * exchange_test))) < 0.01

# --- Adatom density with one absorbing and one reflecting step ---
nodes = 400
h = 1 / nodes
matrix = (np.diag(-2 * np.ones(nodes)) + np.diag(np.ones(nodes - 1), 1)
          + np.diag(np.ones(nodes - 1), -1)) / h**2
matrix[-1, -2] = 2 / h**2
density = np.r_[0, np.linalg.solve(matrix, -np.ones(nodes))]
second_moment = simpson(density**2, dx=h)
assert abs(second_moment - 2 / 15) < 1e-6

# --- Worked example: rough Ag(111) step-flow regime, units nm and s ---
# The steps are assumed to move rigidly, so omega = q v. Steps fed by their
# adjoining terraces would instead give about 0.0626 rad/s at this q, 16% higher.
lattice, miscut, rate, temperature = 0.409, 1.0, 0.02, 300.0
q, share, beta = 0.20, 0.20, 0.30
beam_width, speed_spread, q_band = 5000.0, 0.05, 0.01
step_length, exchange = 1000.0, 100.0
barrier, attempt, capture = 0.10, 1e12, 3.0
photon_energy = 10.0
height = lattice / np.sqrt(3)
spacing = lattice / np.sqrt(2)
row = spacing * np.sqrt(3) / 2
terrace = height / np.tan(np.radians(miscut))
v = rate * terrace
omega = q * v
period = 2 * np.pi / omega


def beam_memory(t):
    return np.exp(-(v * t)**2 / (8 * beam_width**2))


def spread_memory(t):
    return np.exp(-0.5 * (speed_spread * omega * t)**2)


def random_memory(t):
    # Phase average of one step. For independently displaced steps it equals the
    # field memory of the train only where the train's structure factor is 1;
    # a nearly regular train away from its peak loses memory much faster.
    variance = v * t * row * spacing / step_length * (1 + 2 * exchange)
    return np.exp(-0.5 * q**2 * variance)


late = 3 * period
band_factor = np.sinc(q_band * v * late / 2 / np.pi)
band_average = quad(lambda k: np.cos(k * v * late), q - q_band / 2, q + q_band / 2)[0] / q_band
assert abs(band_average - band_factor * np.cos(omega * late)) < 1e-9

thermal = const.k * temperature / const.e
diffusion = spacing**2 / 4 * attempt * np.exp(-barrier / thermal)
site_area = np.sqrt(3) / 2 * spacing**2
islands = capture * second_moment * rate * terrace**6 / (site_area**2 * diffusion)

k_photon = photon_energy * 1e3 * const.e / (const.hbar * const.c) * 1e-9
electron_radius = const.physical_constants["classical electron radius"][0] * 1e9
delta = electron_radius * (47 * 4 / lattice**3) * 2 * np.pi / k_photon**2
sin_alpha = np.pi / height / (2 * k_photon)
refraction = 2 * k_photon * delta / sin_alpha * height * rate
inside = np.sqrt((1 - delta)**2 - 1 + sin_alpha**2)
refraction_full = 2 * k_photon * (sin_alpha - inside) * height * rate
assert abs(refraction / refraction_full - 1) < 0.01

print(f"Atom sum vs edge sum, relative error: {edge_error:.4f}")
print(f"Oblique motion, largest phase-factor error: {oblique_error:.5f}")
print(f"Time series, largest mean covariance error: {series_error:.4f}")
print(f"Mean step intensity, simulation/formula: {mean_ratio:.4f}")
print("Ensemble, moving share 0.4: phase/pi, mixed sim, mixed law, moving-only sim, g^2")
for j in range(shifts.size):
    print(f"  {q_mc*shifts[j]/np.pi:6.2f} {mixed_sim[j]:7.3f} {mixed_law[j]:7.3f}"
          f" {alone_sim[j]:7.3f} {memory_mc[j]**2:7.3f}")
print(f"Two-mode contrast at zero delay, sim: {modes_sim[0]:.3f}; law: {mixed_law[0]/2:.3f}")
print(f"Speed-spread law, largest error: {spread_error:.4f}")
print(f"Ag lattice constant (rough input): {lattice:.3f} nm")
print(f"Miscut: {miscut:.1f} deg; growth rate: {rate:.3f} monolayer/s")
print(f"Temperature: {temperature:.0f} K; photon energy: {photon_energy:.0f} keV")
print(f"Step height: {height:.4f} nm; row advance: {row:.4f} nm")
print(f"Atom spacing along step: {spacing:.4f} nm")
print(f"Terrace width: {terrace:.3f} nm; step speed: {v:.4f} nm/s")
print(f"Wave vector q: {q:.3f} 1/nm; pi/terrace width: {np.pi/terrace:.4f} 1/nm")
print(f"Angular frequency for rigidly moving steps: {omega:.5f} rad/s; period: {period:.2f} s")
print(f"Moving share: {share:.2f}; optical contrast beta: {beta:.2f}")
print(f"Static term: {beta*(1-share)**2:.4f}; moving term: {beta*share**2:.4f}")
print(f"Cosine amplitude: {beta*2*share*(1-share):.4f}")
print("Delay/period, delay (s), ideal C, C with beam, speed-spread and one-step random factors")
for fraction in (0, 0.25, 0.5, 1, 3):
    t = fraction * period
    g = beam_memory(t) * spread_memory(t) * random_memory(t)
    print(f"  {fraction:4.2f} {t:8.2f} {beta*law(share,1,omega*t):8.4f}"
          f" {beta*law(share,g,omega*t):8.4f}")
print(f"Beam rms width: {beam_width:.0f} nm; speed spread: {100*speed_spread:.0f} %")
print(f"Coherent step length: {step_length:.0f} nm; exchange ratio: {exchange:.0f}")
print(f"At 3 periods, beam loss 1-g: {1-beam_memory(late):.3e}")
print(f"At 3 periods, speed-spread g: {spread_memory(late):.4f}")
print(f"At 3 periods, random phase average of one step: {random_memory(late):.4f}")
print(f"q band: {q_band:.3f} 1/nm; cosine factor at 3 periods: {band_factor:.4f}")
print(f"Row-advance loss of main line: {1-row_line(q*row,0):.3e}")
print(f"Diffusion barrier: {barrier:.2f} eV; attempt rate: {attempt:.1e} 1/s")
print(f"Capture number: {capture:.0f}; diffusion coefficient: {diffusion:.3e} nm2/s")
print(f"Mean square scaled adatom density: {second_moment:.5f}")
print(f"Islands per terrace-width square per monolayer: {islands:.4f}")
print(f"Refraction phase rate: {refraction:.3e} rad/s; relative to omega: {refraction/omega:.3e}")
print("OK")
```

Running it gives:

```
Atom sum vs edge sum, relative error: 0.0098
Oblique motion, largest phase-factor error: 0.00035
Time series, largest mean covariance error: 0.0027
Mean step intensity, simulation/formula: 1.0050
Ensemble, moving share 0.4: phase/pi, mixed sim, mixed law, moving-only sim, g^2
    0.00   0.995   1.000   0.953   1.000
    0.50   0.525   0.520   0.953   1.000
    1.00   0.042   0.040   0.952   0.999
    2.00   0.994   0.999   0.950   0.997
   35.65   0.551   0.552   0.356   0.368
Two-mode contrast at zero delay, sim: 0.499; law: 0.500
Speed-spread law, largest error: 0.0090
Ag lattice constant (rough input): 0.409 nm
Miscut: 1.0 deg; growth rate: 0.020 monolayer/s
Temperature: 300 K; photon energy: 10 keV
Step height: 0.2361 nm; row advance: 0.2505 nm
Atom spacing along step: 0.2892 nm
Terrace width: 13.528 nm; step speed: 0.2706 nm/s
Wave vector q: 0.200 1/nm; pi/terrace width: 0.2322 1/nm
Angular frequency for rigidly moving steps: 0.05411 rad/s; period: 116.11 s
Moving share: 0.20; optical contrast beta: 0.30
Static term: 0.1920; moving term: 0.0120
Cosine amplitude: 0.0960
Delay/period, delay (s), ideal C, C with beam, speed-spread and one-step random factors
  0.00     0.00   0.3000   0.3000
  0.25    29.03   0.2040   0.2039
  0.50    58.06   0.1080   0.1092
  1.00   116.11   0.3000   0.2932
  3.00   348.34   0.3000   0.2566
Beam rms width: 5000 nm; speed spread: 5 %
Coherent step length: 1000 nm; exchange ratio: 100
At 3 periods, beam loss 1-g: 4.441e-05
At 3 periods, speed-spread g: 0.6414
At 3 periods, random phase average of one step: 0.9729
q band: 0.010 1/nm; cosine factor at 3 periods: 0.9634
Row-advance loss of main line: 2.091e-04
Diffusion barrier: 0.10 eV; attempt rate: 1.0e+12 1/s
Capture number: 3; diffusion coefficient: 4.369e+08 nm2/s
Mean square scaled adatom density: 0.13333
Islands per terrace-width square per monolayer: 0.0214
Refraction phase rate: 6.908e-05 rad/s; relative to omega: 1.277e-03
OK
```
